# How Band Offsets Depend on the Interface Plane in Dielectric Fields, part 2

When the fields on the two sides of an interface differ, the band offset depends on the plane at which it is read. The normal $z$ runs from the left material L to the right material R. Far from the interface the fields are uniform, $F_L$ and $F_R$, counted positive along $+z$. The elementary charge $e$ is positive, and a band edge has slope $dE/dz=eF$; $1\ \mathrm{MV/cm}=0.1\ \mathrm{V/nm}$. The conduction-band edges $E_L$ and $E_R$ are extended as straight lines to a plane $z_0$, and the offset is $O(z_0)=E_R(z_0)-E_L(z_0)$. Moving the plane by $\delta$ gives

$$O(z_0+\delta)-O(z_0)=e\,(F_R-F_L)\,\delta .\tag{1}$$

With $\rho$ the total charge density, free and bound, $\Delta E_{\rm bulk}$ a bulk term, and $a$, $b$ points in the uniform regions on either side,

$$O(z_0)=\Delta E_{\rm bulk}-\frac{e}{\varepsilon_0}\int_a^b(z-z_0)\,\rho(z)\,dz .\tag{5}$$

In linear response, with $F_L/F_R$ fixed and no fixed net charge at the interface, the offset read at the centroid $z_c$ of the field-induced charge equals the zero-field offset $O_0$. If $O_1$, $O_2$ are offsets read at $z=0$ for two values $G_1$, $G_2$ of $G=F_R-F_L$, then

$$z_c=-\frac{O_1-O_2}{e(G_1-G_2)},\qquad O_0=\frac{G_1O_2-G_2O_1}{G_1-G_2}.$$

For an interface without free charge, described by a local relative permittivity $\kappa(z)$ that goes from $\kappa_L$ to $\kappa_R$,

$$z_c=\frac{\int z\,\dfrac{d}{dz}\!\left(\dfrac1\kappa\right)dz}{\int\dfrac{d}{dz}\!\left(\dfrac1\kappa\right)dz}.\tag{7}$$

The example is a stack ordered along $+z$ as silicon, SiO$_2$, HfO$_2$, metal gate, under positive gate bias. The relative permittivities are 11.7 for silicon ($\kappa_{\rm Si}$), 3.9 for SiO$_2$ and 20 for HfO$_2$. The fields are $-3.33$ MV/cm at the silicon surface (magnitude $|F_s|$), $-10$ MV/cm in SiO$_2$ and $-1.95$ MV/cm in HfO$_2$. For $\delta=0.3$ nm the Si/SiO$_2$ offset changes by $-0.200$ eV; with a flat left edge the change is 0.3 eV in magnitude.

### A numerical interface

A smooth model of the Si/SiO$_2$ interface puts these statements to the test. Its permittivity is $\kappa=\kappa_L+(\kappa_R-\kappa_L)S$, with

$$S=\tfrac12\left[1+\tanh\frac{z-c}{w}\right],\quad c=0.05\ \mathrm{nm},\quad w=0.08\ \mathrm{nm}.$$

A neutral Gaussian dipole layer adds 0.4 eV to a bulk term of 2.7 eV, so the zero-field offset is 3.1 eV. The field is integrated to give the band edges, and lines are fitted to them more than 1.5 nm from the interface. The offsets read from these lines are 3.263, 3.163 and 3.063 eV at $z_0=-0.15$, 0 and $+0.15$ nm. Over 0.3 nm the change is $-0.200$ eV, as (1) requires, and the moment formula (5) gives the same offsets to within $10^{-5}$ eV. With the left edge flat, the fitted lines give $-0.300$ eV.

The centroid follows from (7) in closed form. Put $q=e^{-2(z-c)/w}$, where $e$ is here the base of natural logarithms. Then $S=1/(1+q)$ and

$$\frac1\kappa=\frac{1+q}{\kappa_R+\kappa_Lq}=\frac1{\kappa_L}+\left(\frac1{\kappa_R}-\frac1{\kappa_L}\right)\frac{1}{1+(\kappa_L/\kappa_R)q}.$$

The last fraction is the same step as $S$, displaced so that its midpoint lies where $(\kappa_L/\kappa_R)q=1$. The derivative of the step is symmetric about its midpoint, so

$$z_c=c+\frac w2\ln\frac{\kappa_L}{\kappa_R}=0.05+0.04\ln3=0.094\ \mathrm{nm}.$$

The induced charge sits on the low-permittivity side of the dielectric step. The two-field formula gives the same plane from the fitted offsets: $-(3.1626-3.1000)/(-0.6667)=0.094$ nm. At that plane the offset is 3.100 eV although the oxide field is 10 MV/cm.

### What goes wrong when planes are mixed

To draw the dielectric edge from an offset stated at plane $p$, write

$$E_R(z)=E_L(p)+O(p)+eF_R(z-p).$$

As $p$ varies, the three terms change at the rates $eF_L$, $e(F_R-F_L)$ and $-eF_R$. These add to zero, so any plane gives the same edge. If the offset is read at $a$ but applied at $b$, the edge is misplaced by

$$O(a)-O(b)=-e(F_R-F_L)(b-a).$$

For $a=-0.15$ nm and $b=+0.15$ nm the whole oxide edge comes out 0.200 eV too high; the reverse mixture puts it 0.200 eV too low. An offset taken at zero field and applied at $z_c$ avoids the error within linear response.

### The silicon side is not a straight line

So far silicon has had a uniform field. In inversion, the field near the surface ends on electrons in the silicon. With $|F_s|=3.33$ MV/cm and no other charge, their sheet density is $N=\varepsilon_0\kappa_{\rm Si}|F_s|/e=2.16\times10^{13}\ \mathrm{cm^{-2}}$. To find how deep they lie, let $x$ be the depth into silicon, and give all electrons the trial function $\psi=\sqrt{b^3/2}\;x\,e^{-bx/2}$, which vanishes at the oxide and is normalized.

At a (100) surface the lowest valleys have mass $m=0.92\,m_0$ along the normal, and the kinetic energy per electron is

$$T=\frac{\hbar^2}{2m}\frac{b^3}{2}\int_0^\infty\left(1-\frac{bx}{2}\right)^2e^{-bx}dx=\frac{\hbar^2b^2}{8m},$$

since the integral is $1/b-1/b+1/(2b)$. The fraction of electrons deeper than $x$ is $Q=e^{-y}(1+y+y^2/2)$ with $y=bx$, and the field at $x$ is $|F_s|Q$. The field energy in silicon, per electron, is

$$W=\frac{e|F_s|}{2}\int_0^\infty Q^2dx=\frac{33}{32}\frac{e|F_s|}{b},$$

because $\int_0^\infty e^{-2y}(1+2y+2y^2+y^3+y^4/4)\,dy=\tfrac12+\tfrac12+\tfrac12+\tfrac38+\tfrac3{16}=\tfrac{33}{16}$. Setting $d(T+W)/db=0$ gives

$$b^3=\frac{33\,m\,e|F_s|}{8\hbar^2},\qquad b=2.55\ \mathrm{nm^{-1}}.$$

The mean depth is $\int Q\,dx=3/b=1.18$ nm, and the band bending across the layer is $e|F_s|\int Q\,dx=0.333\times1.18=0.39$ eV.

This explains how the same silicon can give either 0.2 or 0.3 eV. A line fitted close to the surface has the slope of the surface field; over 0.3 nm the edge departs from it by 1.2 meV in this model, so the straight line is good there and the shift is 0.2 eV. A line taken from beyond the electron layer is flat, the electrons count as interface charge, and the shift is 0.3 eV. The second choice also puts the 0.39 eV bending into the offset: if the electron layer begins at $z_c$, the offset read there would be $3.10-0.39=2.71$ eV. Depletion charge adds to this. For a rough doping of $10^{18}\ \mathrm{cm^{-3}}$ and 1 V of depletion bending, that further volt would enter as well if the line were taken from the neutral bulk. The depletion charge follows from $V=eN_Aw_d^2/(2\varepsilon_s)$, with $w_d$ the depletion width and $\varepsilon_s=\varepsilon_0\kappa_{\rm Si}$, so $N_Aw_d=\sqrt{2\varepsilon_sN_AV/e}$. It is 17% of the electron charge found above, which measures the neglect.

The lowest level lies at $E_0=T+2W$, because each electron feels the full potential of the others. The minimum condition gives $W=2T$, so $E_0=5W/2=0.337$ eV above the surface edge. Solving the Schrödinger equation numerically in the same potential gives 0.333 eV. In the plane, the two lowest valleys with mass $m_t=0.19\,m_0$ hold $N=2m_tE/(\pi\hbar^2)$ electrons up to energy $E$, spin included. This gives a filling of 0.136 eV, about five times the thermal energy of 0.026 eV at 300 K. The layer is degenerate. Its filled states reach $0.337+0.136=0.473$ eV above the surface edge, which is higher than the silicon edge beyond the layer, at 0.39 eV. With all electrons in the lowest level, their charge alone could therefore not confine the layer in equilibrium. Two omitted effects raise the silicon edge beyond the layer: the depletion field, and the occupation of higher levels, whose electrons lie deeper.

### Tunnelling and the image force

A misplaced edge matters most where it enters an exponent. In the WKB estimate the transmission is $e^{-\gamma}$ with $\gamma=2\int\sqrt{2m(E_c-E)}\,dz/\hbar$. For a layer with a linear edge that falls from height $\varphi_1$ to $\varphi_2$ above the electron's energy,

$$\gamma=\frac{4\sqrt{2m}}{3\hbar\,e|F|}\left(\varphi_1^{3/2}-\varphi_2^{3/2}\right).$$

Take 1 nm of SiO$_2$ (mass $0.5\,m_0$) and 3 nm of HfO$_2$ (mass $0.2\,m_0$), with the HfO$_2$ edge 1.6 eV below that of SiO$_2$ at the plane where the two layers meet. Let the SiO$_2$ begin at $z_c$, where the offset keeps its zero-field value of 3.10 eV. The barrier starts at $3.10-0.34=2.76$ eV, falls to 1.76 eV across the SiO$_2$, and drops to 0.16 eV on entering HfO$_2$, where it reaches zero after about 0.8 nm. The two layers contribute about 10.9 and 1.0, so $\gamma=11.9$ and the transmission is $6.7\times10^{-6}$.

Lower the offset by 0.20 eV, with the electron's energy and the fields held fixed. In the WKB estimate the transmission rises by a factor of 4.6. Of this, the lower SiO$_2$ barrier gives about $e^{0.5}=1.6$, and the loss of the small HfO$_2$ barrier gives about $e^{1.03}=2.8$. WKB is poor for so low and thin a barrier as the one in HfO$_2$, so the factor gives a size only. The opposite error counts for more. Raising the offset by 0.20 eV lifts the HfO$_2$ barrier to 0.36 eV at entry; its exponent grows from 1.0 to 3.4 and that of the SiO$_2$ by about 0.5, so the WKB transmission falls by a factor of about 18. Mixing planes would thus raise a computed leakage severalfold here, or lower it more than tenfold, depending on the direction of the mixture.

The current also tests the static picture. A constant force $e|F_s|$ would reverse a momentum $p=\sqrt{2mE_0}$ in a time $2p/(e|F_s|)$, which gives $8.9\times10^{13}$ attempts per second. The field weakens with depth, so the electron turns back later and this rate is about twice too high. That is close enough for an order of magnitude: charge density times attempt rate times transmission is about $2\times10^3\ \mathrm{A/cm^2}$. At a rough velocity of $10^7$ cm/s the charge in transit through 4 nm is $2\times10^{-5}$ of the electron charge in silicon, so it hardly bends the dielectric edges. Trapped charge could bend them and is not included.

An electron in the oxide is also attracted by its image in silicon. With the high-frequency permittivity $\kappa_\infty=2.1$ of SiO$_2$, the image has relative strength $k=(\kappa_{\rm Si}-\kappa_\infty)/(\kappa_{\rm Si}+\kappa_\infty)$. At distance $s$ from the interface the image is $2s$ away; integrating the force gives an energy $-B/(4s)$ with $B=ke^2/(4\pi\varepsilon_0\kappa_\infty)$. The edge $-B/(4s)-e|F|s$ has its maximum where $B/(4s^2)=e|F|$, so

$$s=\tfrac12\sqrt{B/(e|F|)}=0.35\ \mathrm{nm},\qquad \text{lowering}=\sqrt{Be|F|}=0.69\ \mathrm{eV}.$$

The lowering is measured from the value of the extrapolated line at the interface, $s=0$; the line itself is unchanged. At 0.35 nm, a distance on the atomic scale, the classical formula gives a size and not a reliable value. It was left out of the tunnelling estimate. Included in its classical form in the SiO$_2$ alone, it would raise the transmission about as much as the 0.20 eV lower offset does, so the absolute leakage is rough.

### The model beside a real stack

A thin SiO$_2$ layer under HfO$_2$ is a common silicon gate structure, and the thicknesses and permittivities used here are of the usual order. The field is at the high end: 10 MV/cm is 0.83 of a rough SiO$_2$ strength of 12 MV/cm, and the large model leakage points to a stress condition more than to steady operation. At half the field, with the plane displacement held at 0.3 nm, the shifts halve. HfO$_2$ has a rough strength of 5 MV/cm, so it could not sustain the 10 MV/cm of the headline number; against a flat level its ambiguity reaches about 0.15 eV at that strength. Real stacks strain the assumption of straight edges with uniform fields. On the silicon side its failure can move the quoted offset by some 0.3 to 0.45 eV at this field if the line is taken from beyond the electron layer. The 0.39 eV found above belongs to the one-level model without depletion charge; the actual value depends on the doping and on how far the higher levels are filled. On the oxide side, a 1 nm layer leaves little room between its two transition regions for a line to be fitted; the numerical interface, fitted beyond 1.5 nm, represents an isolated junction and does not measure that error. The numerical output gives the remaining values.

## Calculated quantities

```
Permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
Thickness SiO2, HfO2: 1.0, 3.0 nm
Plane displacement: 0.3 nm
Field in SiO2: -10.00 MV/cm
Field in Si at surface: -3.33 MV/cm
Field in HfO2: -1.95 MV/cm
Offset change, flat level/SiO2: -0.3000 eV
Offset change, Si/SiO2: -0.2000 eV
Offset change, SiO2/HfO2: +0.2415 eV
Offset change, HfO2/metal: +0.0585 eV
Total charge, Si/SiO2: -0.590 uC/cm2
Total charge, flat level/SiO2: -0.885 uC/cm2
Model bulk term, dipole term: 2.7, 0.4 eV
Zero-field offset: 3.1000 eV
Si/SiO2 offset at -0.15 nm: 3.2626 eV
Si/SiO2 offset at +0.00 nm: 3.1626 eV
Si/SiO2 offset at +0.15 nm: 3.0626 eV
Centroid from permittivity: 0.0939 nm
Centroid from two fields: 0.0939 nm
Offset at centroid: 3.1000 eV
Edge error, mixed planes: +0.2000 eV
Edge error, matched planes below 1e-6 eV: True
Rough strength SiO2, HfO2: 12.0, 5.0 MV/cm
Field/strength SiO2: 0.83
Field/strength HfO2: 0.39
Flat-level ambiguity at HfO2 strength: 0.15 eV
Masses Si normal, Si in-plane: 0.92, 0.19 m0
Electron sheet density: 2.16e+13 cm^-2
Variational b: 2.551 nm^-1
Mean electron depth: 1.18 nm
Si bending across electron layer: 0.392 eV
Si edge curvature over 0.3 nm: 1.2 meV
Subband energy, trial function: 0.337 eV
Same potential, diagonalized: 0.333 eV
Fermi filling of one subband: 0.136 eV
Thermal energy at 300 K: 0.0259 eV
Doping, depletion bending: 1e+18 cm^-3, 1.0 V
Depletion/electron charge: 0.17
Tunnel masses SiO2, HfO2: 0.5, 0.2 m0
SiO2 edge above HfO2 edge: 1.6 eV
WKB exponent: 11.91
WKB transmission: 6.7e-06
Attempt rate: 8.9e+13 s^-1
Rough leakage: 2e+03 A/cm2
Transit velocity: 1e+07 cm/s
Transit/electron charge: 2e-05
Transmission factor, offset lower by 0.20 eV: 4.61
Fast permittivity of SiO2: 2.1
Image-force lowering: 0.69 eV
Barrier-top distance: 0.35 nm
```
